# A failing check and its repair

Subject: Interface Roughness Element as the Mean Confining Force at an Infinite Barrier.

```python
# RESULT UNDER TEST
# For a bound state psi beside one impenetrable wall, the roughness element
# M = (hbar^2/2m) * (dpsi/dz at wall)^2 equals the mean of dV/dz.
# V is the potential energy without the wall; z points into the semiconductor.
# M is an energy per wall displacement. c denotes hbar^2/(2m).
# Device calculations use eV and nm; sheet densities use nm^-2.
import numpy as np
from numpy.polynomial import Chebyshev
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar


def make_grid(left, right, n=90):
    """Chebyshev points, derivative matrix, and integral from the left end."""
    k = np.arange(n + 1)
    x = np.cos(np.pi * k / n)
    scale = np.ones(n + 1)
    scale[[0, -1]] = 2
    scale *= (-1.0) ** k
    derivative = np.outer(scale, 1 / scale) / (x[:, None] - x + np.eye(n + 1))
    derivative -= np.diag(derivative.sum(axis=1))
    derivative = derivative[::-1, ::-1] * 2 / (right - left)
    z = left + (right - left) * (1 + x[::-1]) / 2
    integral = np.zeros((n + 1, n + 1))
    integral[1:, 1:] = np.linalg.inv(derivative[1:, 1:])
    return z, derivative, integral


def bound_states(potential, derivative, integral, c, count=3):
    """Lowest normalized states, with positive slope at the left wall."""
    kinetic = -c * (derivative @ derivative)[1:-1, 1:-1]
    values, vectors = np.linalg.eig(kinetic + np.diag(potential[1:-1]))
    order = np.argsort(values.real)[:count]
    assert np.max(np.abs(values[order].imag)) < 1e-8
    states = np.zeros((count, len(potential)))
    states[:, 1:-1] = vectors[:, order].real.T
    for state in states:
        state /= np.sqrt(integral[-1] @ state**2)
        if derivative[0] @ state < 0:
            state *= -1
    return values[order].real, states


# General potentials: wall slope, mean force, and recomputed wall shifts.
cases = [
    (lambda z: z, lambda z: np.ones_like(z), 20.0),
    (lambda z: z**2, lambda z: 2 * z, 10.0),
    (lambda z: 0.3 * z**2 - 3 * np.exp(-(z - 2)**2),
     lambda z: 0.6 * z + 6 * (z - 2) * np.exp(-(z - 2)**2), 14.0),
]
worst_force, worst_shift = 0.0, 0.0
for potential, gradient, right in cases:
    z, D, S = make_grid(0, right)
    energy, states = bound_states(potential(z), D, S, 1.0)
    slopes = states @ D[0]
    forces = (states**2 * gradient(z)) @ S[-1]
    step = 1e-3
    shifted = []
    for wall in (-step, step):
        zw, Dw, Sw = make_grid(wall, right)
        shifted.append(bound_states(potential(zw), Dw, Sw, 1.0)[0])
    energy_slope = (shifted[1] - shifted[0]) / (2 * step)
    worst_force = max(worst_force, np.max(np.abs(slopes**2 - forces)))
    worst_shift = max(worst_shift, np.max(np.abs(slopes**2 - energy_slope)))
    force_01 = S[-1] @ (states[0] * gradient(z) * states[1])
    z_01 = S[-1] @ (states[0] * z * states[1])
    off_diagonal = force_01 - (energy[0] - energy[1])**2 * z_01 / 2
    assert abs(slopes[0] * slopes[1] - off_diagonal) < 1e-5
assert worst_force < 1e-6
assert worst_shift < 1e-4  # central differences have a finite step

# With a second hard wall, both wall pushes enter the force balance.
z, D, S = make_grid(0, 3)
_, states = bound_states(z, D, S, 1.0)
left_push, right_push = (D[0] @ states[0])**2, (D[-1] @ states[0])**2
assert abs(left_push - right_push - 1) < 1e-6
assert abs(left_push - 1) > 0.1


def finite_barrier(z, smooth, force, height, c_well, c_barrier):
    """Finite-volume ground state with the interface on the node z=0."""
    h = z[1] - z[0]
    potential = smooth + height * np.where(z < 0, 1.0, 0.0)
    zero = np.argmin(np.abs(z))
    potential[zero] += height / 2
    links = np.where((z[1:] + z[:-1]) / 2 < 0, c_barrier, c_well) / h**2
    diagonal = links[:-1] + links[1:] + potential[1:-1]
    energy, vector = eigh_tridiagonal(
        diagonal, -links[1:-1], select="i", select_range=(0, 0))
    psi = np.r_[0, vector[:, 0], 0]
    psi /= np.sqrt(h * np.sum(psi**2))
    curvature = (smooth[zero] - energy[0]) * psi[zero] / c_well
    slope = (psi[zero + 1] - psi[zero]) / h - h * curvature / 2
    mean_force = h * np.sum(force * psi**2)
    penetration = h * (np.sum(psi[:zero]**2) + psi[zero]**2 / 2)
    return energy[0], psi[zero]**2, slope, mean_force, penetration


# Equal masses: the step-shift element approaches the hard-wall element.
z, D, S = make_grid(0, 10)
_, states = bound_states(z + 0.3 * z**2, D, S, 1.0)
hard_element = (D[0] @ states[0])**2
uniform = 0.001 * np.arange(-1000, 10001)
deviations = []
for height in (10, 100, 1000):
    _, density, _, mean, _ = finite_barrier(
        uniform, uniform + 0.3 * uniform**2, 1 + 0.6 * uniform, height, 1, 1)
    assert abs(height * density / mean - 1) < 2e-3  # grid error at the step
    deviations.append(abs(height * density / hard_element - 1))
assert deviations[0] > deviations[1] > deviations[2]
assert deviations[2] < 0.03

# Rough typical parameters of a 4H-SiC/SiO2 inversion channel.
C0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
charge_scale = const.e / const.epsilon_0 * 1e9
eps_s, eps_ox = 9.7, 3.9
mass, oxide_mass, barrier = 0.33, 0.40, 2.7
n_s, n_dep, rms, doping = 0.04, 0.02, 0.3, 1e-4
valleys, plane_mass = 3, 0.42
mass_2, plane_mass_2, offset_2 = 0.70, 0.35, 0.12
c, c2 = C0 / mass, C0 / mass_2
k = charge_scale / eps_s
effective_force = k * (n_dep + n_s / 2)
right = 24.0
z, D, S = make_grid(0, right)


def channel(kT=None, image=None):
    """Hartree channel; kT=None places all electrons in the lowest subband."""
    image = np.zeros_like(z) if image is None else image
    beyond = np.exp(-z / 2)
    for _ in range(100):
        force = k * (n_dep + n_s * beyond)
        hartree = S @ force
        energy, states = bound_states(hartree + image, D, S, c, 6)
        fractions = np.r_[1.0, np.zeros(5)]
        all_states, coefficients = states, np.full(6, c)
        if kT is not None:
            energy2, states2 = bound_states(hartree + image, D, S, c2, 6)
            levels = np.r_[energy, energy2 + offset_2]
            dos = valleys * np.r_[np.full(6, plane_mass),
                                  np.full(6, plane_mass_2)] / (2*np.pi*C0)

            def populations(mu):
                return dos * kT * np.logaddexp(0, (mu - levels) / kT)

            mu = brentq(lambda x: populations(x).sum() - n_s, -2, 2)
            fractions = populations(mu) / n_s
            all_states = np.vstack([states, states2])
            coefficients = np.r_[np.full(6, c), np.full(6, c2)]
        new = 1 - S @ (fractions @ all_states**2)
        change = np.max(np.abs(new - beyond))
        if change < 1e-9:
            break
        beyond += 0.7 * (new - beyond)
    assert change < 1e-7
    elements = coefficients * (all_states @ D[0])**2
    return energy, states, force, hartree, fractions, elements


energy, states, force, hartree, _, elements = channel()
M11, M22 = elements[:2]
mean_force = S[-1] @ (force * states[0]**2)
assert abs(M11 / mean_force - 1) < 1e-5
assert abs(M11 / effective_force - 1) < 1e-5
M12 = c * (D[0] @ states[0]) * (D[0] @ states[1])
mean_z = S[-1] @ (z * states[0]**2)
mixing = M12 * rms / (energy[1] - energy[0])


def extended(values, surface_force):
    """Smooth channel potential, continued linearly to negative z."""
    fit = Chebyshev.fit(z, values, len(z) - 1)
    return lambda x: np.where(x < 0, surface_force*x, fit(np.maximum(x, 0)))


hartree_at = extended(hartree, force[0])
wall_shifts = []
for wall in (-rms, rms):
    zw, Dw, Sw = make_grid(wall, right)
    value = bound_states(hartree_at(zw), Dw, Sw, c, 1)[0][0]
    wall_shifts.append(value - energy[0])

# Optimized trial function z*exp(-b*z/2), including half the mutual energy.
def trial_optimum(electrons, depletion):
    def total_energy(b):
        psi = np.sqrt(b**3 / 2) * z * np.exp(-b * z / 2)
        beyond = 1 - S @ psi**2
        return S[-1] @ (c * (D @ psi)**2 + k * depletion * z * psi**2
                        + k * electrons * beyond**2 / 2)
    best = minimize_scalar(total_energy, bounds=(0.7, 4), method="bounded",
                           options={"xatol": 1e-10})
    return c * best.x**3 / 2, best.fun, best.x


trial_M, _, trial_b = trial_optimum(n_s, n_dep)
assert abs(trial_M / (3*k*(n_dep + 11*n_s/32)) - 1) < 1e-4
uniform_M, uniform_E, _ = trial_optimum(0, n_dep + n_s / 2)
assert abs(uniform_M / (3 * effective_force) - 1) < 1e-4
exact_uniform = bound_states(effective_force * z, D, S, c, 1)[0][0]

# Image repulsion, fixed in the force identity and then moved with the wall.
image_strength = (charge_scale / (16*np.pi) * (eps_s-eps_ox)
                  / (eps_s*(eps_s+eps_ox)))
image, image_gradient = np.zeros_like(z), np.zeros_like(z)
image[1:] = image_strength / z[1:]
image_gradient[1:] = -image_strength / z[1:]**2
_, im_states, im_force, im_hartree, _, im_elements = channel(image=image)
image_mean = S[-1] @ (image_gradient * im_states[0]**2)
# The omitted endpoint of the integral is paired with a finite integrand.
assert abs(im_elements[0] / (effective_force + image_mean) - 1) < 1e-4
im_hartree_at = extended(im_hartree, im_force[0])
moved = []
for wall in (-0.01, 0.01):
    zw, Dw, Sw = make_grid(wall, right)
    potential = im_hartree_at(zw)
    potential[1:] += image_strength / (zw[1:] - wall)
    moved.append(bound_states(potential, Dw, Sw, c, 1)[0][0])
rigid_element = (moved[1] - moved[0]) / 0.02
assert abs(rigid_element / effective_force - 1) < 1e-3

# Finite oxide barrier in the fixed Hartree potential.
oxide_force = charge_scale * (n_s + n_dep) / eps_ox
uniform = 0.005 * np.arange(-400, 4001)
smooth = np.where(uniform < 0, oxide_force * uniform, hartree_at(uniform))
force_fit = Chebyshev.fit(z, force, len(z) - 1)
smooth_force = np.where(uniform < 0, oxide_force,
                        force_fit(np.maximum(uniform, 0)))
smooth_force[400] = (oxide_force + force[0]) / 2
E_fin, density, slope, finite_mean, penetration = finite_barrier(
    uniform, smooth, smooth_force, barrier, c, C0 / oxide_mass)
finite_element = barrier*density + c*slope**2*(1 - oxide_mass/mass)
assert abs(finite_element / finite_mean - 1) < 2e-3  # interface grid error

# Tunnelling exponent through the triangular oxide barrier.
height = barrier - energy[0]
oxide_c = C0 / oxide_mass
exit_distance = height / oxide_force
exponent = 2 * quad(lambda x: np.sqrt(max(height-oxide_force*x, 0)/oxide_c),
                    0, exit_distance)[0]
closed_exponent = 4 * height**1.5 / (3*np.sqrt(oxide_c)*oxide_force)
assert abs(exponent / closed_exponent - 1) < 1e-6

thermal = []
for temperature in (300, 450):
    kT = const.k * temperature / const.e
    _, _, _, _, fractions, thermal_M = channel(kT=kT)
    assert abs(fractions @ thermal_M / effective_force - 1) < 1e-4
    thermal.append((temperature, fractions[0], fractions[6:].sum(),
                    thermal_M[0]))


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


print(f"Largest slope-force difference, model units: {worst_force:.1e}")
print(f"Largest slope-wall-shift difference, model units: {worst_shift:.1e}")
show("Two-wall example, left push", left_push, "model units")
show("Two-wall example, right push", right_push, "model units")
for V0, deviation in zip((10, 100, 1000), deviations):
    show(f"Hard-wall deviation at step {V0}", 100*deviation, "%", 2)
print(f"Electron / depletion density: {n_s*1e14:.1e} / {n_dep*1e14:.1e} cm^-2")
print(f"Confinement / oxide mass: {mass:.2f} / {oxide_mass:.2f} m0")
print(f"SiC / oxide relative permittivity: {eps_s:.1f} / {eps_ox:.1f}")
show("Oxide barrier", barrier, "eV", 1)
show("rms roughness", rms, "nm", 1)
show("hbar^2/(2m)", c, "eV nm^2", 5)
show("Squared wall slope", M11 / c, "nm^-3", 4)
show("Roughness element from slope", 1000*M11, "meV/nm", 2)
show("Mean confining force", 1000*mean_force, "meV/nm", 2)
show("Effective field", 10*effective_force, "MV/cm")
show("Surface field in SiC", 10*force[0], "MV/cm")
show("Lowest subband energy", 1000*energy[0], "meV", 1)
show("Second subband energy, lowest band", 1000*energy[1], "meV", 1)
show("Mean distance from wall", mean_z, "nm", 2)
show("rms roughness energy", 1000*M11*rms, "meV", 2)
show("Energy shift, wall at -rms", 1000*wall_shifts[0], "meV", 2)
show("Energy shift, wall at +rms", 1000*wall_shifts[1], "meV", 2)
show("Second-subband roughness element", 1000*M22, "meV/nm", 2)
show("Intersubband roughness element", 1000*M12, "meV/nm", 2)
show("First-order amplitude at rms, unmoved-wall basis", mixing, "(no unit)")
show("Optimized trial parameter b", trial_b, "nm^-1")
show("Trial-function roughness element", 1000*trial_M, "meV/nm", 2)
show("Trial/exact element ratio", trial_M/M11, "(no unit)")
show("Trial/exact squared ratio", (trial_M/M11)**2, "(no unit)", 2)
show("Uniform-field trial/exact ratio", uniform_M/effective_force, "(no unit)")
show("Uniform-field trial energy error", 100*(uniform_E/exact_uniform-1), "%", 2)
show("Mean image gradient", 1000*image_mean, "meV/nm", 2)
show("Wall-slope element with image", 1000*im_elements[0], "meV/nm", 2)
show("Rigid wall-and-image element", 1000*rigid_element, "meV/nm", 2)
show("Finite-barrier energy", 1000*E_fin, "meV", 1)
show("Finite-barrier slope expression", 1000*c*slope**2, "meV/nm", 2)
show("Finite-barrier step-shift element", 1000*finite_element, "meV/nm", 2)
show("Finite-barrier mean force", 1000*finite_mean, "meV/nm", 2)
show("Probability in oxide", 100*penetration, "%", 3)
show("Oxide field", 10*oxide_force, "MV/cm", 2)
show("Tunnelling exit distance", exit_distance, "nm", 2)
show("WKB probability exponent", exponent, "(no unit)", 1)
print(f"Body doping for curvature estimate: {doping*1e21:.1e} cm^-3")
show("Depletion-curvature force correction",
     100*doping*mean_z/(n_dep+n_s/2), "%", 2)
print(f"Second band offset / confinement mass: {offset_2:.2f} eV / {mass_2:.2f} m0")
print(f"In-plane density masses: {plane_mass:.2f}, {plane_mass_2:.2f} m0; "
      f"valleys per band: {valleys}")
for temperature, lowest, second_band, element in thermal:
    print(f"At {temperature} K: lowest subband {100*lowest:.1f} %, "
          f"second band {100*second_band:.1f} %, M11 {1000*element:.2f} meV/nm")
print("finished without a failed check")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 110, in <module>
    assert abs(height * density / mean - 1) < 2e-3  # grid error at the step
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The failed check compares the finite-step element with the mean force for equal masses, but the numerical box ended only 1 length unit inside the barrier. For the lowest step (height 10) the wavefunction had not decayed there, so the hard wall at the edge of the box gave an extra push, estimated at about 1.4 % of the total, which the identity for an open barrier does not contain. The box now reaches 4 units into the barrier, where that push is negligible. The physics, the tested quantities, the step heights, the grid spacing and all tolerances are unchanged.

The change:

```diff
@@ -81,5 +81,9 @@
 
 def finite_barrier(z, smooth, force, height, c_well, c_barrier):
-    """Finite-volume ground state with the interface on the node z=0."""
+    """Finite-volume ground state with the interface on the node z=0.
+
+    The grid must reach so far into the barrier that the state has decayed;
+    otherwise the edge of the grid acts as a second wall.
+    """
     h = z[1] - z[0]
     potential = smooth + height * np.where(z < 0, 1.0, 0.0)
@@ -103,5 +107,5 @@
 _, states = bound_states(z + 0.3 * z**2, D, S, 1.0)
 hard_element = (D[0] @ states[0])**2
-uniform = 0.001 * np.arange(-1000, 10001)
+uniform = 0.001 * np.arange(-4000, 10001)
 deviations = []
 for height in (10, 100, 1000):
```

After the repair:

```
Largest slope-force difference, model units: 3.5e-09
Largest slope-wall-shift difference, model units: 1.7e-07
Two-wall example, left push: 1.345 model units
Two-wall example, right push: 0.345 model units
Hard-wall deviation at step 10: 10.49 %
Hard-wall deviation at step 100: 3.05 %
Hard-wall deviation at step 1000: 0.98 %
Electron / depletion density: 4.0e+12 / 2.0e+12 cm^-2
Confinement / oxide mass: 0.33 / 0.40 m0
SiC / oxide relative permittivity: 9.7 / 3.9
Oxide barrier: 2.7 eV
rms roughness: 0.3 nm
hbar^2/(2m): 0.11545 eV nm^2
Squared wall slope: 0.6463 nm^-3
Roughness element from slope: 74.62 meV/nm
Mean confining force: 74.62 meV/nm
Effective field: 0.746 MV/cm
Surface field in SiC: 1.119 MV/cm
Lowest subband energy: 236.3 meV
Second subband energy, lowest band: 349.4 meV
Mean distance from wall: 1.89 nm
rms roughness energy: 22.39 meV
Energy shift, wall at -rms: -23.79 meV
Energy shift, wall at +rms: 21.01 meV
Second-subband roughness element: 50.28 meV/nm
Intersubband roughness element: 61.25 meV/nm
First-order amplitude at rms, unmoved-wall basis: 0.162 (no unit)
Optimized trial parameter b: 1.485 nm^-1
Trial-function roughness element: 188.88 meV/nm
Trial/exact element ratio: 2.531 (no unit)
Trial/exact squared ratio: 6.41 (no unit)
Uniform-field trial/exact ratio: 3.000 (no unit)
Uniform-field trial energy error: 5.92 %
Mean image gradient: -11.92 meV/nm
Wall-slope element with image: 62.70 meV/nm
Rigid wall-and-image element: 74.62 meV/nm
Finite-barrier energy: 218.2 meV
Finite-barrier slope expression: 73.52 meV/nm
Finite-barrier step-shift element: 82.43 meV/nm
Finite-barrier mean force: 82.44 meV/nm
Probability in oxide: 0.360 %
Oxide field: 2.78 MV/cm
Tunnelling exit distance: 8.85 nm
WKB probability exponent: 60.0 (no unit)
Body doping for curvature estimate: 1.0e+17 cm^-3
Depletion-curvature force correction: 0.47 %
Second band offset / confinement mass: 0.12 eV / 0.70 m0
In-plane density masses: 0.42, 0.35 m0; valleys per band: 3
At 300 K: lowest subband 93.9 %, second band 4.7 %, M11 74.38 meV/nm
At 450 K: lowest subband 83.4 %, second band 11.3 %, M11 74.75 meV/nm
finished without a failed check
```
